# Debye Smearing and Band Offsets from Capacitance–Voltage Profiles

## Question

I want the conduction-band offset of an n-type heterojunction from capacitance–voltage (C–V) profiling through a Schottky contact. I doubt that it can work.

The edge of a depletion layer is not sharp. It is spread over a few Debye lengths, about 30 nm each at my doping. The electron density at the junction, however, changes by orders of magnitude within a few nanometres. The measured profile must be a blurred version of the real one.

A simulation seems to confirm this. I put in an offset of 0.25 eV. On the two sides of the junction the true electron densities are $2.7\times10^{17}$ and $3.0\times10^{13}\ \mathrm{cm^{-3}}$. The profile computed from the simulated capacitance has a peak of only $7.1\times10^{16}$ and a dip of only $8.9\times10^{15}\ \mathrm{cm^{-3}}$. If I convert these two densities into band-edge positions, I get an offset of 0.065 eV.

The blurring has destroyed the information, and I see no stable way to undo it. Is C–V profiling therefore useless for band offsets?

## Answer

No. Your simulation shows that the profile cannot be read point by point, and that is correct. But the offset does not have to be read from the density at a point. It follows from an integral over the profile, and smearing leaves that integral intact, apart from a small correction that can be calculated. A second integral gives the fixed charge at the interface.

### The model and what is measured

Let $x$ run from the contact at $x=0$ into the semiconductor. Layer 1 has donor density $N_1$ and ends at the junction $x_i$. Layer 2 has density $N_2$ and continues into neutral bulk. Both have permittivity $\varepsilon$. A fixed sheet charge $e\sigma$ sits at $x_i$, with $e>0$. The conduction band steps up by $\Delta E_c$ from layer 1 to layer 2.

I assume fully ionized donors, no holes, no leakage or breakdown, and electrons that follow the bias with a flat Fermi level. With $n$ the electron density and $\phi$ the potential, Poisson's equation away from the sheet is
$$\varepsilon\phi''=e(n-N).$$

Let $U=\phi(\infty)-\phi(0)$ be the total potential drop. It differs from the applied reverse bias by a constant. The field vanishes in the bulk, so the semiconductor charge per area is $Q=\varepsilon\phi'(0)$, and $C=dQ/dU$. The apparent depth and density are defined by
$$\hat x=\frac{\varepsilon}{C},\qquad \hat n=\frac{2}{e\varepsilon\,d(C^{-2})/dU}.$$

Since $C^{-2}=\hat x^2/\varepsilon^2$, its derivative is $(2\hat x/\varepsilon^2)\,d\hat x/dU$. Inserting this gives
$$e\hat n\,\hat x\,d\hat x=\varepsilon\,dU .$$
Dividing by $\hat x$ and using $\varepsilon/\hat x=C$ gives
$$e\hat n\,d\hat x=C\,dU=dQ .$$

These two relations contain no depletion approximation. The area under the apparent profile is a difference of charge between two bias states, and its first moment is a difference of voltage. We therefore need to understand only the first and last states of the scan, and both can be placed away from the junction.

Taken along the scan, these integrals depend only on the end states. To read them as areas under a single-valued profile $\hat n(\hat x)$, we also want $\hat x$ to increase during the scan, and in this model it does. Define $\psi=-\partial\phi/\partial U$ at fixed bulk potential. Differentiating Poisson's equation gives
$$\psi''=K\psi,\qquad K=\frac{e}{\varepsilon}\frac{\partial n}{\partial\phi},\qquad \psi(0)=1,\quad \psi(\infty)=0,$$
and $C=-\varepsilon\psi'(0)$. Because $K>0$, $\psi$ is positive, so the potential falls everywhere as $U$ rises.

For a parabolic band, $\partial n/\partial\phi$ is proportional to $\int_0^\infty t^{-1/2}f(t-\eta)\,dt$. Here $f$ is the Fermi function and $\eta$ the local Fermi level above the band edge in units of $kT$. This integral grows with $\eta$, so $K$ falls as $U$ rises. For two biases $a<b$, integrate $\psi_a\psi_b''-\psi_b\psi_a''=(K_b-K_a)\psi_a\psi_b$ over $x$. The left side integrates to $\psi_a'(0)-\psi_b'(0)$, hence
$$C_b-C_a=\varepsilon\int_0^\infty(K_b-K_a)\psi_a\psi_b\,dx<0 .$$
Thus $\hat x$ increases and $\hat n$ is positive.

### What the Debye tail does in uniform material

Take uniform doping $N$ first. Multiply Poisson's equation by $\phi'$:
$$\frac{\varepsilon}{2}\frac{d(\phi'^2)}{dx}=en\phi'-eN\phi' .$$

At fixed temperature the electron pressure $P$ obeys $dP=n\,d\mu$, where $\mu$ is the Fermi level measured from the local band edge. With a flat Fermi level, $d\mu=e\,d\phi$, so $en\phi'=dP/dx$. Integrate from the surface, where deep depletion makes $P$ negligible, to the bulk:
$$-\frac{\varepsilon}{2}\phi'(0)^2=P-eNU .$$
With $Q=\varepsilon\phi'(0)$ and the pressure per electron $p=P/N$ this becomes
$$U=\frac{Q^2}{2\varepsilon eN}+\frac{p}{e}.$$

The entire effect of the diffuse edge is the constant $p/e$, which is $kT/e$ for nondegenerate electrons. A constant drops out of the derivative: $\hat x=\varepsilon\,dU/dQ=Q/(eN)$, and $e\hat n=dQ/d\hat x=eN$. In uniform material under deep depletion, the profile is therefore correct although the edge is diffuse.

### The two ends of the scan

**Start.** The depletion edge lies in layer 1, and a neutral stretch of layer 1 separates it from the junction. The junction is undisturbed. Let $V_b$ be the potential of bulk layer 2 minus that of bulk layer 1. The field vanishes in the neutral stretch, so the junction region beyond it has no net charge. The uniform result applies to the drop $U_1-V_b$:
$$Q_1=eN_1\hat x_1,\qquad U_1=V_b+\frac{eN_1\hat x_1^2}{2\varepsilon}+\frac{p_1}{e}.$$

**End.** The edge lies in layer 2, and layer 1 and the junction have been emptied of electrons. Let $\varepsilon\phi'=eN_2d$ just to the right of the junction, which defines $d$. The uniform result gives a drop $eN_2d^2/(2\varepsilon)+p_2/e$ in layer 2. To the left of the junction,
$$\varepsilon\phi'(x)=e\,[N_2d+\sigma+N_1(x_i-x)] .$$
Its integral from 0 to $x_i$ supplies the rest of the drop. Altogether
$$Q_2=e(N_1x_i+\sigma+N_2d),$$
$$U_2=\frac e\varepsilon\left[\frac{N_1x_i^2}{2}+\sigma x_i+N_2dx_i+\frac{N_2d^2}{2}\right]+\frac{p_2}{e}.$$

Here $dU_2/dd=(eN_2/\varepsilon)(x_i+d)$ and $dQ_2/dd=eN_2$, so $\hat x_2=\varepsilon\,dU_2/dQ_2=x_i+d$. The two terms with $N_2$ therefore combine to $N_2(\hat x_2^2-x_i^2)/2$.

### The two integrals

Let $N(x)$ be the abrupt donor profile. All integrals over $\hat x$ run from $\hat x_1$ to $\hat x_2$. Subtracting the charges gives
$$\int\hat n\,d\hat x=\frac{Q_2-Q_1}{e}=N_1(x_i-\hat x_1)+N_2(\hat x_2-x_i)+\sigma ,$$
and the first two terms are the integral of $N$. Hence
$$\boxed{\sigma=\int(\hat n-N)\,d\hat x}$$

Subtracting the voltages gives
$$\int\hat n\hat x\,d\hat x=\frac{\varepsilon}{e}(U_2-U_1)=\int N\hat x\,d\hat x+\sigma x_i+\frac{\varepsilon}{e}\left(\frac{p_2-p_1}{e}-V_b\right).$$
Subtract $x_i$ times the charge relation to remove $\sigma$, then solve for $V_b$:
$$\boxed{V_b=\frac e\varepsilon\int(N-\hat n)(\hat x-x_i)\,d\hat x+\frac{p_2-p_1}{e}}$$

Finally, let $\eta_1,\eta_2$ be the bulk Fermi levels above the respective band edges, in units of $kT$. They follow from doping and effective mass. Since the Fermi level is flat, the bulk band edge in layer 2 lies $kT(\eta_1-\eta_2)$ above that in layer 1. The same difference is $\Delta E_c-eV_b$, because a higher potential lowers the electron energy. Therefore
$$\boxed{\Delta E_c=eV_b+kT(\eta_1-\eta_2)}$$

For nondegenerate layers with effective band densities of states $N_{c1},N_{c2}$, the last term is $kT\ln[N_1N_{c2}/(N_2N_{c1})]$.

A limiting case shows why this term matters. Let the two materials be identical, with $\sigma=0$ and only a doping step. Then $\Delta E_c=0$, but for nondegenerate layers $V_b=(kT/e)\ln(N_2/N_1)$, which is not zero. A nonzero moment alone does not prove a band offset.

### What is conserved

Compare this with the true equilibrium density $n_{\rm eq}$. Integrating Poisson's equation between the two neutral bulks gives $\int(n_{\rm eq}-N)\,dx=\sigma$. Multiplying it by $x-x_i$ and integrating by parts gives
$$\frac e\varepsilon\int(N-n_{\rm eq})(x-x_i)\,dx=\int\phi'\,dx=V_b .$$
The sheet charge does not contribute, because it sits at $x=x_i$.

The apparent profile thus has the same excess charge as the true one. It has the same first moment if $p_1=p_2$, as for nondegenerate electrons, where both equal $kT$. This is the conservation property behind Kroemer's method. With degenerate layers the two Debye tails generally contribute different voltages, and the term $p_2-p_1$ must then be kept.

### Your junction in numbers

The parameters are $T=300$ K, relative permittivity 12.5, $N_1=2\times10^{16}$ and $N_2=3\times10^{16}\ \mathrm{cm^{-3}}$, $x_i=500$ nm, $\sigma=3\times10^{10}\ \mathrm{cm^{-2}}$ and $\Delta E_c=0.25$ eV. The effective masses are 0.07 and 0.09 electron masses. The data come from the nonlinear Poisson equation with Fermi–Dirac electrons. They test the method within this model, not a real sample.

The scan runs from $\hat x_1=149.95$ nm at $U_1=0.602$ V to $\hat x_2=699.99$ nm at $U_2=9.073$ V. With $e/\varepsilon=1.4476\times10^{-7}$ V cm, the donor and sheet terms of the moment equation are
$$\frac e\varepsilon\left[\frac{N_1(x_i^2-\hat x_1^2)}2+\frac{N_2(\hat x_2^2-x_i^2)}2+\sigma x_i\right]$$
$$=1.4476\times10^{-7}\,(2.275+3.600+0.150)\times10^{7}\ \mathrm V=8.722\ \mathrm V .$$

The measured voltage difference is $9.073-0.602=8.471$ V. The remainder is $V_b=0.251$ V, since $p_2-p_1$ is only 0.006 meV here. Direct integration of the simulated profile gives 0.25074 V. The Fermi-level term is $25.85\ \mathrm{meV}\times(-3.1306+3.1016)=-0.75$ meV, so $\Delta E_c=0.250$ eV, the input value. The charge integral returns $3.00\times10^{10}\ \mathrm{cm^{-2}}$.

Your local reading went wrong as follows. With Boltzmann statistics, the peak and dip give
$$kT\ln\frac{7.10\times10^{16}/4.65\times10^{17}}{8.94\times10^{15}/6.78\times10^{17}}=25.85\ \mathrm{meV}\times2.45=63\ \mathrm{meV},$$
and Fermi–Dirac statistics raise this to your 65 meV. The conversion assumes that $\hat n$ is the local electron density and that both readings belong to the same potential. Neither holds: at 520 nm, $\hat n$ is $2.8\times10^{16}$ while the true density is $3.6\times10^{14}\ \mathrm{cm^{-3}}$. Also, the peak lies at 495 nm and the broad dip near 575 nm (its position shifts by about 1 nm with the bias steps), with band bending between them.

### Does the shape of the electron cloud matter?

It does not enter the end-state relations, which used the neutral bulks and a junction emptied of electrons; a density that depends locally on the potential was assumed there only in the depletion tails of the uniform layers, for the constants $p_1$ and $p_2$. At the junction itself, only the proof that $\hat x$ increases assumed it. This matters because real electrons in the notch are quantum mechanical and avoid the barrier.

An estimate of this effect treats the barrier as a hard wall. At distance $s$ from it, a standing wave with wavenumber $q$ normal to the wall has relative density $2\sin^2qs=1-\cos2qs$. For a thermal Gaussian distribution with $\langle q^2\rangle=mkT/\hbar^2$, the average of $\cos2qs$ is $\exp(-2s^2\langle q^2\rangle)$. The density is therefore multiplied by
$$1-e^{-s^2/\lambda^2},\qquad \lambda=\frac{\hbar}{\sqrt{2mkT}}=4.6\ \mathrm{nm}.$$

With this factor applied in layer 1, the true density peaks 6.5 nm before the junction at $1.7\times10^{17}\ \mathrm{cm^{-3}}$, instead of reaching $2.7\times10^{17}$ at the junction. The extracted offset is still 0.250 eV. This is a local correction, not a solution of the Schrödinger equation for the notch, but it changes the cloud substantially and leaves the result alone.

### When the pressure term is needed

For weak degeneracy, expand the Fermi integrals in $z=e^\eta$. The density is proportional to $z-z^2/2^{3/2}$, and $P/kT$, with the same prefactor, to $z-z^2/2^{5/2}$. Their ratio gives, to leading order,
$$p\simeq kT\left(1+\frac{N}{2^{5/2}N_c}\right).$$

For $N_1$ the correction is 0.2 meV. Raise $N_2$ to $10^{18}\ \mathrm{cm^{-3}}$, above $N_{c2}=6.8\times10^{17}\ \mathrm{cm^{-3}}$, and the full Fermi integrals give $p_2-p_1=6.4$ meV. Without this term the simulated data yield 0.244 eV; with it they yield 0.250 eV. This case checks the formula within the model and is not a practical measurement. The scan ends at 540 nm, where $U\approx34$ V and the contact field $(e/\varepsilon)(N_1x_i+\sigma+N_2d)$ is $7.3\times10^5$ V/cm. Even an end near 525 nm, about the shortest that empties the notch, needs $5\times10^5$ V/cm, above the breakdown field of GaAs-like material. Over the 40 nm scanned in layer 2, a one percent error in $N_2$ also shifts $V_b$ by 11.6 mV, more than the pressure term itself.

### What can spoil the result

**A scan that is too short.** Both ends must lie where $\hat n$ has settled to the donor density. In a nondegenerate bulk, small disturbances decay as $e^{-x/L}$ with $L=\sqrt{\varepsilon kT/(e^2N)}$, here 30 and 24 nm. The start lies almost 12 Debye lengths before the junction. There the band edge at the contact is only $e(U_1-V_b)-kT\eta_1=0.43$ eV above the Fermi level, so with a Schottky barrier of 0.8 eV this point would need about 0.37 V of forward bias. A real scan would begin at zero bias, near 219 nm, which is still more than nine Debye lengths before the junction. At the end, the drop in layer 2 is about $(200/24.4)^2/2\approx34$ in units of $kT/e$. This exceeds the notch depth $\Delta E_c/kT\approx10$ by a wide margin, so the notch is empty. If the same scan is stopped at 560 nm, the formula returns 0.10 eV. The missing part of the moment lies deeper.

**A wrong donor density.** An error $\delta N_2$ changes the inferred $V_b$ by $e\,\delta N_2(\hat x_2-x_i)^2/(2\varepsilon)$. One percent gives
$$1.4476\times10^{-7}\times3\times10^{14}\times\frac{(2\times10^{-5})^2}{2}\ \mathrm V=8.7\ \mathrm{mV}.$$
It also changes the inferred $\sigma$ by $-\delta N_2(\hat x_2-x_i)=-6\times10^9\ \mathrm{cm^{-2}}$, which is 20 percent of $\sigma$. An error $\delta N_1$ acts in the same way from the other side, changing $V_b$ by $-e\,\delta N_1(x_i-\hat x_1)^2/(2\varepsilon)$; one percent gives $-17.7$ mV here, because the scan covers 350 nm of layer 1. A longer scan makes these errors larger, so at each end it should extend into the plateau but not far beyond. The plateaus themselves supply $N_1$ and $N_2$. This remedy fails if the doping varies near the junction, where no plateau shows it.

**A misplaced junction.** Suppose the junction is taken to be at $x_i+\delta$, with the assumed doping step moved along. The inferred charge becomes $\sigma-(N_1-N_2)\delta$. The derivative of the inferred $V_b$ with respect to the assumed position is $e/\varepsilon$ times this charge, because the moving doping step has zero lever arm. Integrating over the displacement gives
$$\delta V_b=\frac e\varepsilon\left[\sigma\delta-\frac{(N_1-N_2)\delta^2}{2}\right].$$
For $\delta=+5$ nm this is $2.17+0.18=2.35$ mV, and for $-5$ nm it is $-2.17+0.18=-1.99$ mV. The simulated profile gives the same shifts. Once $|\sigma|$ is large compared with $|N_1-N_2||\delta|/2$, as here, the first term dominates and the error grows in proportion to the interface charge.

**Charge that follows the bias.** A change of trap occupation at the interface does not by itself spoil the subtraction: the start state does not contain $\sigma$, and the end state contains only its final value. If the traps follow the measuring signal and have stopped changing by the end of the scan, the charge integral returns that final value and $V_b$ is unaffected. The trap response peaks when the trap level crosses the Fermi level, so the proof that $\hat x$ increases no longer applies, and the integrals must then be taken along the scan. If they follow the slow bias but not the small signal, the measured capacitance is not $dQ/dU$. The area under the profile is then no longer a charge difference, and the removal of $\sigma$ from the moment fails. Incomplete donor ionization or a leaking contact also violates the assumptions. The simulation contains none of these, nor breakdown, although the field at the contact reaches about $2.4\times10^5$ V/cm at the end of the scan.

In your case the obstacle is thus not the Debye length. Once $\sigma$ is eliminated, the measurement has to extract 0.25 V against donor moments about the junction of $-eN_1(x_i-\hat x_1)^2/(2\varepsilon)=-1.77$ V and $eN_2(\hat x_2-x_i)^2/(2\varepsilon)=+0.87$ V, and this requires accurate donor densities. The numerical output below lists the profile and the further cases, including one with negative interface charge.

## Values computed for the example and the checks

```
Temperature 300 K, kT = 25.852 meV
Relative permittivity 12.5, junction depth 500 nm
Effective masses 0.07, 0.09 electron masses
Band densities Nc1, Nc2: 4.647e+17, 6.775e+17 cm^-3
Donors N1, N2: 2.0e+16, 3.0e+16 cm^-3
Debye lengths: 29.9, 24.4 nm
Reduced Fermi levels eta1, eta2: -3.1306, -3.1016
Pressure per electron p1, p2: 26.049, 26.054 meV
Input offset 0.2500 eV, input charge 3.000e+10 cm^-2
Bulk potential difference V_b, input: 0.25075 V
Scan voltage U: 0.602 to 9.073 V
Scan apparent depth: 149.95 to 699.99 nm
Thermal constant found in start voltage: 26.050 mV
End plateaus of apparent density: 2.0001e+16, 3.0000e+16 cm^-3
Depth (nm), true density, apparent density (cm^-3):
  350  2.025e+16  2.032e+16
  400  2.134e+16  2.165e+16
  450  2.858e+16  2.942e+16
  480  5.888e+16  5.272e+16
  490  1.024e+17  6.747e+16
  520  3.643e+14  2.754e+16
  550  4.402e+15  1.112e+16
  600  2.171e+16  1.170e+16
  650  2.870e+16  2.997e+16
True density at junction, left and right: 2.702e+17, 3.048e+13 cm^-3
Apparent peak 7.097e+16 cm^-3 at 495.1 nm
Apparent dip 8.944e+15 cm^-3 at 575.6 nm
Offset from local reading of peak and dip: 0.0646 eV
Excess charge, true profile: 3.0000e+10 cm^-2
Excess charge, apparent profile: 2.9999e+10 cm^-2
Dipole voltage, true profile: 0.25075 V
Dipole voltage, apparent profile: 0.25074 V
Offset from moments: 0.25000 eV
Shift for junction misplaced by -5, +5 nm: -1.990, 2.352 meV
Dipole shift for N2 too high by 1 percent: 8.685 meV
Offset if scan stops at 559.5 nm: 0.1018 eV
Negative-charge case, inputs: 0.1500 eV, -5.000e+10 cm^-2
Negative-charge case, extracted: 0.15000 eV, -5.0000e+10 cm^-2
Quantum wall length: 4.59 nm
Quantum case, true peak density 1.666e+17 cm^-3 at 493.5 nm
Quantum case, extracted: 0.24999 eV, 2.9999e+10 cm^-2
Degenerate case: N2 = 1.0e+18 cm^-3, eta2 = 0.9008
Degenerate case, p2 - p1: 6.372 meV
Degenerate case, offset without pressure term: 0.24365 eV
Degenerate case, offset with pressure term: 0.25002 eV
```
